# Comment on the claim that a silicon-stable oxide excludes silica

## The argument under comment

The manuscript considers a high-k oxide $\mathrm{MO_2}$ on silicon, annealed at 900 K under a residual oxygen pressure of $10^{-9}$ bar. It argues as follows.

> The reactions by which silicon could take oxygen from $\mathrm{MO_2}$ have positive free energies. The oxide is therefore stable against silicon, and no silica can form at the interface. If a silica interlayer is found after the anneal, the free energies must be wrong, and an oxide that binds its oxygen more strongly is needed.

The first sentence can be correct and the rest still fail. The question is which reactions the positive free energies exclude, and whether the same reactions are the relevant ones when the anneal supplies oxygen.

## Conventions and model

Let $g_S$, $g_M$ and $g_D$ be the free energies of formation, per formula unit and at the anneal temperature $T$, of $\mathrm{SiO_2}$, $\mathrm{MO_2}$ and the disilicide $\mathrm{MSi_2}$. Solid Si and solid M have free energy zero. The oxygen chemical potential $\mu$ is counted per O atom, with its zero at half an $\mathrm{O_2}$ molecule in the gas at $p_0=1$ bar and the same $T$. One $\mathrm{O_2}$ taken from a reservoir thus costs $2\mu$.

The solids are stoichiometric bulk phases. Dilute vacancies, charge transfer and strain are left out, and interface energy is estimated separately below. Silicon is in excess unless stated otherwise. The interface is capped, so that volatile SiO does not escape. A silicate is at first excluded and later admitted.

The numbers are chosen, not measured. $g_M$ and $g_D$ belong to a generic metal M; $g_S$ is a round stand-in for silica, whose tabulated value for quartz at 900 K is about $-7.75$ eV and would lower the threshold pressure found below from $10^{-42}$ to about $4\times10^{-44}$ bar. The model values are $g_S=-7.5$ eV, $g_M=-9.5$ eV and $g_D=-1.5$ eV. Electronvolts are the natural unit here; at 900 K, $kT=0.0776$ eV.

## What the positive free energies establish

At fixed oxygen content, silicon can reduce the oxide in two ways:

$$\mathrm{Si+MO_2\to SiO_2+M},\qquad \Delta G_a=g_S-g_M,$$

$$\mathrm{3Si+MO_2\to SiO_2+MSi_2},\qquad \Delta G_b=g_S+g_D-g_M .$$

With the model values,

$$\Delta G_a=-7.5+9.5=+2.0\ \text{eV},\qquad \Delta G_b=-7.5-1.5+9.5=+0.5\ \text{eV}.$$

The second reaction is the more dangerous one, because forming the silicide repays part of the cost. Both are uphill, so the manuscript is right that silicon does not take oxygen from this oxide.

To see what this says about $\mu$, let oxygen be exchanged with a reservoir. Three reactions then matter.

Silicon oxidizes by $\mathrm{Si+O_2\to SiO_2}$, with free energy $g_S-2\mu$. This is negative when

$$\mu>\mu_{\rm high}=\frac{g_S}{2}.$$

The oxide loses its oxygen by $\mathrm{MO_2\to M+O_2}$, with free energy $2\mu-g_M$, which is negative when $\mu<g_M/2$. In contact with silicon it can also react by $\mathrm{MO_2+2Si\to MSi_2+O_2}$, with free energy $g_D+2\mu-g_M$, which is negative when $\mu<(g_M-g_D)/2$. Reduction begins at the higher of these two values:

$$\mu_{\rm low}=\frac12\max(g_M,\;g_M-g_D).$$

Silicon and $\mathrm{MO_2}$ coexist without silica between $\mu_{\rm low}$ and $\mu_{\rm high}$. Subtracting a maximum is the same as adding the minimum of the negatives, so the width of this window is

$$\mu_{\rm high}-\mu_{\rm low}
=\frac12\min(g_S-g_M,\;g_S-g_M+g_D)
=\frac12\min(\Delta G_a,\Delta G_b).$$

The factor one half appears because each reaction transfers two O atoms. If both closed reactions are uphill, the window is open; if either is downhill, there is no window. This holds for the phases listed. If M has a lower oxide, a further closed reaction must be checked: for $\mathrm{M_2O_3}$ with free energy $-15.5$ eV, $\mathrm{4MO_2+Si\to 2M_2O_3+SiO_2}$ has free energy $-31-7.5+38=-0.5$ eV, so silicon reduces the oxide although $\Delta G_a$ and $\Delta G_b$ are both positive. Lower oxides are excluded in what follows.

An open window also guarantees stability against every combination of the listed phases, not merely against the two reactions written down. Choose $\mu$ inside the window and assign the potentials $\mu_{\rm Si}=0$ and $\mu_{\rm M}=g_M-2\mu$. The free energy of each phase minus the potentials of its atoms is then

- zero for Si and for $\mathrm{MO_2}$;
- $2\mu-g_M\ge0$ for M;
- $g_D-g_M+2\mu\ge0$ for $\mathrm{MSi_2}$;
- $g_S-2\mu\ge0$ for $\mathrm{SiO_2}$;
- $-2\mu\ge0$ for $\mathrm{O_2}$ at 1 bar, since $\mu\le g_S/2<0$.

Any mixture of these phases therefore has a free energy at least as large as the sum of its atomic potentials. That sum is fixed by the numbers of atoms, and Si with $\mathrm{MO_2}$ attains it. No rearrangement at fixed composition can go lower.

For the model oxide,

$$\mu_{\rm low}=\frac{-9.5+1.5}{2}=-4.00\ \text{eV},\qquad
\mu_{\rm high}=\frac{-7.5}{2}=-3.75\ \text{eV}.$$

The upper edge is $-0.1378$ hartree. The width is 0.25 eV, half of $\Delta G_b$. The criterion was tested by minimizing the total free energy over phase amounts, with no reaction prescribed, for random values of $g_M$ and $g_D$. It gave the correct verdict for all 96 stable and 103 unstable oxides.

The manuscript has thus shown that a window exists. It has not shown that the annealed interface lies inside it.

## The reaction that supplied oxygen adds

Take the first closed reaction and let the metal it releases be oxidized again by oxygen from outside:

$$\mathrm{Si+MO_2\to SiO_2+M},\qquad g_S-g_M,$$

$$\mathrm{M+O_2\to MO_2},\qquad g_M-2\mu .$$

In the sum, M and $\mathrm{MO_2}$ cancel from the chemical equation, and $g_M$ cancels from the free energy:

$$\mathrm{Si+O_2\to SiO_2},\qquad \Delta G_{\rm open}=g_S-2\mu .$$

The silicide route gives the same result. Its second step is $\mathrm{MSi_2+O_2\to MO_2+2Si}$, with free energy $g_M-g_D-2\mu$, and adding $\Delta G_b$ again leaves $g_S-2\mu$. These sums are bookkeeping and do not claim that free metal or silicide appears as an intermediate.

The high-k oxide is a spectator in the net reaction. It need not give up any oxygen, and its stability does not protect the silicon. A positive $\Delta G_a$ and a negative $\Delta G_{\rm open}$ are compatible because they refer to different supplies of oxygen.

This also decides the proposed remedy. With $g_M=-12$ eV in place of $-9.5$ eV, $\mu_{\rm low}$ falls to $(-12+1.5)/2=-5.25$ eV, while $\mu_{\rm high}$ stays at $-3.75$ eV. The stronger oxide survives more reducing conditions, but silica becomes allowed at the same oxygen potential as before.

## A finite amount of oxygen

The difference is also visible without a reservoir. Start with 10 Si and 1 $\mathrm{MO_2}$, whose total free energy is $G_0=g_M$, and add $y$ molecules of $\mathrm{O_2}$, with $y$ small enough for silicon to remain. At $\mu=\mu_{\rm high}$ the inequality for $\mathrm{SiO_2}$ in the list above becomes an equality, so the mixture of Si, $\mathrm{MO_2}$ and $\mathrm{SiO_2}$ attains the lower bound. All the added oxygen is in silica:

$$G(y)=G_0+y\,g_S .$$

The number of O atoms has grown by $2y$, so the slope of $G$ per O atom is $g_S/2=\mu_{\rm high}$.

If $z$ molecules of $\mathrm{O_2}$ are removed instead, $z$ units of $\mathrm{MO_2}$ become disilicide:

$$G(-z)=G_0+z(g_D-g_M).$$

The slope on this side is

$$\frac{G_0-G(-z)}{2z}=\frac{g_M-g_D}{2},$$

which equals $\mu_{\rm low}$ when $g_D<0$, as here. The composition "silicon plus stoichiometric $\mathrm{MO_2}$" therefore sits at a kink of the free energy. At the kink $\mu$ may have any value in the window; a small addition of oxygen moves it to the upper edge.

The free-energy minimization confirms both slopes and gives these amounts:

- With no oxygen added, 10 Si and 1 $\mathrm{MO_2}$ remain, with no silica.
- With 0.3 $\mathrm{O_2}$ added, there are 9.7 Si, 1 $\mathrm{MO_2}$ and 0.3 $\mathrm{SiO_2}$.
- With 0.1 $\mathrm{O_2}$ removed, there are 9.8 Si, 0.9 $\mathrm{MO_2}$ and 0.1 $\mathrm{MSi_2}$.

The second case is the one the manuscript calls impossible. Silica is present and the high-k oxide is intact.

An unstable oxide behaves differently. For $g_M=-8.5$ eV, $\Delta G_b=-7.5-1.5+8.5=-0.5$ eV. With no oxygen added, the minimum now contains 1 $\mathrm{SiO_2}$, 1 $\mathrm{MSi_2}$ and no $\mathrm{MO_2}$. Silica alone thus does not tell the two causes apart. In this model, reduction of the high-k oxide leaves silicide or metal behind as long as unoxidized silicon holds $\mu$ at $g_S/2$, whereas external oxidation does not. The marker is not permanent: at the potential of the anneal gas found below, $\mathrm{MSi_2+O_2\to MO_2+2Si}$ is downhill by 5.4 eV for this oxide, so silicide exposed to the gas can be oxidized again.

## Where the anneal lies

For an ideal gas the potential per molecule is $2\mu=kT\ln(p/p_0)$, hence

$$\mu=\frac{kT}{2}\ln\frac{p}{p_0}.$$

Setting this equal to $g_S/2$ gives the threshold pressure

$$p^*=p_0\,e^{g_S/kT}.$$

The same condition follows for a closed vessel of volume $V$ that holds excess silicon and initially $n_0$ molecules of $\mathrm{O_2}$. When $n$ molecules remain in the gas, $p=nkT/V$. The Helmholtz energy of the gas is its Gibbs energy less $pV=nkT$. Neglecting the small $pV$ term of the solids,

$$F(n)=n\,kT\left(\ln\frac{p}{p_0}-1\right)+(n_0-n)\,g_S .$$

Since $p$ is proportional to $n$, differentiating the logarithm gives $+kT$, which cancels the $-kT$:

$$\frac{dF}{dn}=kT\ln\frac{p}{p_0}-g_S .$$

This vanishes at $p=p^*$. Direct numerical minimization of $F$ gives the same pressure as the formula, $1.0\times10^{-42}$ bar.

So small a pressure is best read as another way of stating $\mu$. The lower edge of the window corresponds to $1.6\times10^{-45}$ bar. The ratio of the two edges is $e^{0.5/0.0776}\approx 630$, which looks wide until it is compared with the distance to the actual gas. At $10^{-9}$ bar,

$$\mu=\frac{0.0776}{2}\ln(10^{-9})\ \text{eV}=-0.80\ \text{eV},$$

almost 3 eV above the window. The driving free energy per $\mathrm{SiO_2}$ unit, if this potential reaches the silicon, is

$$\Delta=2\mu-g_S=kT\ln\frac{p}{p^*}=-1.61+7.50=5.89\ \text{eV}.$$

A good vacuum is thus not an oxygen-free environment in the thermodynamic sense. If the gas is treated as an unlimited reservoir, equilibrium converts all 10 Si to silica and leaves the $\mathrm{MO_2}$ unchanged. That is the final state with unlimited time and transport, not a forecast for a short anneal.

## How much silica can form

Thermodynamics gives the direction; the amount is limited by the oxygen delivered. Let $N_O$ be the number of O atoms delivered per unit area, and $n_S$ the number of $\mathrm{SiO_2}$ units per unit volume. Each unit takes two O atoms, so the thickness $t$ obeys $2n_St\le N_O$, or

$$t\le\frac{N_O}{2n_S}.$$

For oxygen from the gas, the dose is bounded by the rate at which molecules strike the surface. With number density $p/kT$ and molecular mass $m$, the one-sided flux in a Maxwell distribution is

$$J=\frac{p}{kT}\int_0^\infty v\,\sqrt{\frac{m}{2\pi kT}}\;e^{-mv^2/2kT}\,dv .$$

The integral of $v\,e^{-mv^2/2kT}$ is $kT/m$, so

$$J=\frac{p}{kT}\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}=\frac{p}{\sqrt{2\pi mkT}} .$$

For gas at 900 K and $10^{-9}$ bar, $J=1.55$ molecules per nm² per second. In 10 s at most $2\times1.55\times10=31$ O atoms arrive per nm². With $n_S=22$ nm⁻³, one nanometre of silica needs 44 O atoms per nm², and

$$t\le\frac{31}{44}\ \text{nm}\approx0.7\ \text{nm}.$$

This is an upper bound for oxygen from gas at 900 K, not a predicted thickness. At this pressure the mean free path is of order 100 m, so in a cold-wall chamber the molecules arrive at the wall temperature; for gas at 300 K and the same pressure, $J\approx2.7$ per nm² per second and the bound is about 1.2 nm. It supposes that every molecule sticks, dissociates, crosses the high-k film and reacts with silicon. Slow transport through the film reduces the result. Oxygen already stored in the film or in the gate would add to the dose and must be counted separately.

The bound shows why a residual gas cannot be dismissed by calling its pressure low. An interlayer can still be avoided in practice although it is allowed. A shorter exposure or a lower pressure reduces the bound itself, while a good seal or slow transport through a cold film can keep the delivered oxygen well below it. The protection is then kinetic and does not follow from $\Delta G_b>0$.

## Can interface energy prevent the layer?

A silica layer replaces one interface, Si/$\mathrm{MO_2}$, by two, Si/$\mathrm{SiO_2}$ and $\mathrm{SiO_2}$/$\mathrm{MO_2}$. Let $\gamma$ be the resulting change of interface free energy per area. The total change per area is

$$\gamma-n_S\,t\,\Delta .$$

For $\gamma>0$ it becomes negative beyond the thickness $\gamma/(n_S\Delta)$. With an assumed cost of 1 J/m², which is 6.24 eV/nm²,

$$\frac{6.24}{22\times5.89}\ \text{nm}\approx0.05\ \text{nm}.$$

This is thinner than an atomic layer, so the continuum formula cannot be taken literally there. It does show that a cost of this size is small beside the driving energy. The conclusion holds if the gas potential reaches the silicon. If transport lowers $\mu$ at the interface, $\Delta$ shrinks, and the required thickness grows without limit as $\mu\to\mu_{\rm high}$. Close to the threshold, interface energy can decide the outcome.

If $\gamma<0$, the bulk criterion can fail in the other direction. Inside the window $\Delta<0$, and the total is negative for $t<|\gamma|/(n_S|\Delta|)$. A very thin silica-like layer could then be favoured without crossing the bulk threshold, provided that oxygen for it is available. The oxygen can even come from $\mathrm{MO_2}$ itself at a cost of $\Delta G_b$ per $\mathrm{SiO_2}$: for $\gamma=-1$ J/m², and ignoring the interfaces of the silicide that forms, the total stays negative up to $6.24/(22\times0.5)\approx0.6$ nm. An interface energy of this size is not small beside the margin of the bulk stability test.

## If a silicate is stable

Suppose that $\mathrm{MO_2+SiO_2\to MSiO_4}$ has free energy $g_{\rm mix}=-0.2$ eV. Oxygen can then produce silicate directly:

$$\mathrm{Si+MO_2+O_2\to MSiO_4},$$

$$\Delta G=(g_M+g_S+g_{\rm mix})-g_M-2\mu=g_S+g_{\rm mix}-2\mu .$$

Again $g_M$ cancels. The threshold is $(g_S+g_{\rm mix})/2=-3.85$ eV, lower than that of silica, so the silica-free and silicate-free window shrinks from 0.25 to 0.15 eV. The closed reaction that corresponds to this width is

$$\mathrm{2MO_2+3Si\to MSiO_4+MSi_2},\qquad \Delta G_b+g_{\rm mix}=+0.3\ \text{eV}.$$

The oxide still passes the stability test.

In full equilibrium, silicate forms first. Adding 0.3 $\mathrm{O_2}$ to 10 Si and 1 $\mathrm{MO_2}$ gives 0.3 $\mathrm{MSiO_4}$ and no separate silica. Adding 1.4 $\mathrm{O_2}$ gives 1 $\mathrm{MSiO_4}$ and 0.4 $\mathrm{SiO_2}$: the first unit of $\mathrm{O_2}$ uses up the $\mathrm{MO_2}$, and the remainder oxidizes silicon at the old threshold of $-3.75$ eV.

A stack need not reach this overall equilibrium. Once a silicate layer separates $\mathrm{MO_2}$ from silicon, the silicon can no longer react with $\mathrm{MO_2}$ directly. If $\mu$ at the silicon then exceeds $-3.75$ eV, silica is allowed there although $\mathrm{MO_2}$ remains further out. For an oxide that forms a silicate, the manuscript should therefore speak of a silica or silicate interlayer.

## What would remove the interlayer

The analysis points to the oxygen potential as the quantity to control. Let a scavenger X form $\mathrm{XO_2}$ with free energy $g_X$, and let it interact with the stack through oxygen alone. While X and $\mathrm{XO_2}$ are both present, equilibrium of $\mathrm{X+O_2\to XO_2}$ fixes $\mu=g_X/2$.

Start with 9.7 Si, 1 $\mathrm{MO_2}$ and 0.3 $\mathrm{SiO_2}$, without silicate, and add 1 X. The reaction $\mathrm{SiO_2+X\to Si+XO_2}$ has free energy $g_X-g_S$.

- For $g_X=-7.0$ eV it costs $+0.5$ eV. All the silica remains and X is not oxidized. Since there is no $\mathrm{XO_2}$, the scavenger does not fix $\mu$; silicon and silica hold it at $-3.75$ eV.
- For $g_X=-7.8$ eV it gains 0.3 eV. All the silica is removed, the $\mathrm{MO_2}$ is untouched, and 0.3 $\mathrm{XO_2}$ forms. X and $\mathrm{XO_2}$ now hold $\mu$ at $-3.90$ eV, inside the window.
- For $g_X=-8.5$ eV the silica is removed, but 0.7 $\mathrm{MO_2}$ is also converted to $\mathrm{MSi_2}$. All of X is consumed, so $\mu$ ends at $\mu_{\rm low}=-4.00$ eV, where Si, $\mathrm{MO_2}$ and $\mathrm{MSi_2}$ coexist, and not at $g_X/2=-4.25$ eV.

To remove silica that has already formed, a scavenger must therefore be strong enough to reduce it. If there is more scavenger than the silica can oxidize, as here, the scavenger must also be weak enough to spare the high-k oxide in contact with silicon. A strong scavenger can be safe if its amount is limited: with only 0.3 X at $g_X=-8.5$ eV, all of X is used up in reducing the 0.3 $\mathrm{SiO_2}$, and the 1 $\mathrm{MO_2}$ remains. Here a more stable $\mathrm{MO_2}$ does help, because it lowers $\mu_{\rm low}$ and widens the range of scavengers that can be used in excess. It does not by itself stop external oxygen from making silica.

## Requested correction

The manuscript should replace "no silica can form" by the following statement: "At fixed oxygen content, and among the stoichiometric bulk phases considered, silicon does not reduce this oxide. Silica is nevertheless allowed wherever the oxygen potential at the silicon exceeds $g_S/2$, and its amount is limited by the oxygen supplied." An interlayer found after the anneal does not by itself contradict the free energies. To attribute it to a reaction, the manuscript needs an estimate of the oxygen dose and a search for metal, silicide or a lower oxide of M. Finding none does not by itself exclude reduction, since these products can be oxidized again by the gas. The numerical output collects the model energies and the main results.

## Values computed for the example and the checks

```
temperature: 900 K;  kT: 0.07756 eV
g_S (SiO2): -7.50 eV;  g_M (MO2): -9.50 eV
g_D (MSi2): -1.50 eV;  g_mix (silicate): -0.20 eV
closed reaction to SiO2 + M: +2.00 eV
closed reaction to SiO2 + MSi2: +0.50 eV
random oxides tested: 96 stable, 103 unstable
mu_low, formula: -4.000 eV;  left slope: -4.000 eV
mu_high, formula: -3.750 eV;  right slope: -3.750 eV
mu_high converted: -0.13781 hartree
window width: 0.250 eV
slopes for g_M = -12 eV: -5.250, -3.750 eV
Start: 10 Si + 1 MO2
no oxygen added: Si 10.00, MO2 1.00, SiO2 0.00, MSi2 0.00 (formula units)
0.3 O2 added: Si 9.70, MO2 1.00, SiO2 0.30, MSi2 0.00 (formula units)
0.1 O2 removed: Si 9.80, MO2 0.90, SiO2 0.00, MSi2 0.10 (formula units)
control g_M = -8.5 eV, none added: Si 7.00, MO2 0.00, SiO2 1.00, MSi2 1.00 (formula units)
reservoir 0.05 eV below window: Si 8.00, MO2 0.00, SiO2 0.00, MSi2 1.00 (formula units)
reservoir at mid-window: Si 10.00, MO2 1.00, SiO2 0.00, MSi2 0.00 (formula units)
reservoir 0.05 eV above window: Si 0.00, MO2 1.00, SiO2 10.00, MSi2 0.00 (formula units)
gas pressure: 1.0e-09 bar;  its mu_O: -0.804 eV
reservoir at gas pressure: Si 0.00, MO2 1.00, SiO2 10.00, MSi2 0.00 (formula units)
threshold p*, formula: 1.004e-42 bar
threshold p*, vessel minimization: 1.004e-42 bar
pressure at mu_low: 1.592e-45 bar;  ratio: 631
driving free energy at gas pressure: 5.893 eV per SiO2
impingement, formula: 1.5526 O2 per nm^2 per s
impingement, quadrature: 1.5526 O2 per nm^2 per s
exposure: 10 s;  O dose limit: 31.05 per nm^2
SiO2 density: 22 per nm^3;  O per nm of SiO2: 44 per nm^2
supply-limited SiO2 thickness: 0.706 nm
interface cost: 1.0 J/m^2 = 6.242 eV/nm^2
thickness that repays it: 0.0481 nm
silicate threshold: -3.850 eV;  slope: -3.850 eV
silicate allowed, 0.3 O2 added: Si 9.70, MO2 0.70, MSiO4 0.30, SiO2 0.00 (formula units)
silicate allowed, 1.4 O2 added: Si 8.60, MO2 0.00, MSiO4 1.00, SiO2 0.40 (formula units)
slope after MO2 is used up: -3.750 eV
Scavenger: 1 X added to 9.7 Si + 1 MO2 + 0.3 SiO2
g_X = -7.0 eV, mu_X = -3.50 eV: SiO2 0.30, MO2 1.00, MSi2 0.00, XO2 0.00 (formula units)
g_X = -7.8 eV, mu_X = -3.90 eV: SiO2 0.00, MO2 1.00, MSi2 0.00, XO2 0.30 (formula units)
g_X = -8.5 eV, mu_X = -4.25 eV: SiO2 0.00, MO2 0.30, MSi2 0.70, XO2 1.00 (formula units)
```
